# When does a soft transverse mode split a ferroelectric switching saddle?: a numerical check

```python
"""
Result under test: splitting of the switching saddle in a polar double well.
Energy per cell (meV), p = P/P0 (reduced polarization), Q (pm, transverse mode):
    U(p,Q) = U0*(p^4 - 2 p^2) + (k0 + g p^2) Q^2/2 + c Q^4/4
For k0 >= 0 there is one saddle, at the origin, and the barrier is U0.
For 0 < r = -k0 < min(g, 4 U0 c/g) there are two saddles, at p = 0 and
Q = +-sqrt(r/c), and the barrier is U0 - r^2/(4c).
The barrier is tested by flooding a grid: the lowest level that joins the wells.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.ndimage import label
from scipy.optimize import root, minimize_scalar

MEV = 1e-3 * const.e                  # joule per meV
KB = const.k / MEV                    # meV per kelvin

# Round model parameters, rough regime of ferroelectric hafnia
U0, g, c, k0 = 400.0, 3.0, 0.002, -0.8
P0 = 0.50                             # C/m^2
cell_volume = 0.13e-27                # m^3
Q_UNIT = 20.0                         # pm, scale used only by the solvers


def energy(p, Q, k0, g, c, depol=0.0):
    return (U0 * (p**4 - 2 * p**2) + 0.5 * (k0 + g * p**2) * Q**2
            + 0.25 * c * Q**4 + depol * p**2)


def scaled_gradient(z, k0, g, c):
    """Gradient in (p, Q/Q_UNIT), divided by 4*U0."""
    p, Q = z[0], z[1] * Q_UNIT
    dp = 4 * U0 * (p**3 - p) + g * p * Q**2
    dq = Q_UNIT * ((k0 + g * p**2) * Q + c * Q**3)
    return np.array([dp, dq]) / (4 * U0)


def scaled_hessian(z, k0, g, c, h=1e-3):
    """Finite-difference Hessian of the energy in (p, Q/Q_UNIT)."""
    def f(a, b):
        return energy(z[0] + a, (z[1] + b) * Q_UNIT, k0, g, c)
    pp = (f(h, 0) - 2 * f(0, 0) + f(-h, 0)) / h**2
    qq = (f(0, h) - 2 * f(0, 0) + f(0, -h)) / h**2
    pq = (f(h, h) - f(h, -h) - f(-h, h) + f(-h, -h)) / (4 * h**2)
    return np.array([[pp, pq], [pq, qq]])


def stationary_points(k0, g, c):
    """Root search from many starts; returns lists of minima, saddles, maxima."""
    found = []
    for p_start in np.linspace(-1.3, 1.3, 11):
        for q_start in np.linspace(-2.2, 2.2, 23):
            sol = root(scaled_gradient, [p_start, q_start],
                       args=(k0, g, c), tol=1e-12)
            if np.max(np.abs(scaled_gradient(sol.x, k0, g, c))) > 1e-9:
                continue
            if all(np.linalg.norm(sol.x - z) > 1e-3 for z in found):
                found.append(sol.x)
    kinds = ([], [], [])
    for z in found:
        negative = int(np.sum(np.linalg.eigvalsh(scaled_hessian(z, k0, g, c)) < 0))
        kinds[negative].append(z)
    return kinds


p_axis = np.linspace(-1.2, 1.2, 481)
Q_axis = np.linspace(-40.0, 40.0, 321)
p_grid, Q_grid = np.meshgrid(p_axis, Q_axis, indexing="ij")


def flood_barrier(k0, g, c, depol=0.0):
    """Lowest level connecting the well at p > 0 to its mirror, minus well energy."""
    surface = energy(p_grid, Q_grid, k0, g, c, depol)
    right = np.where(p_grid > 0.1, surface, np.inf)
    i, j = np.unravel_index(np.argmin(right), right.shape)
    mirror = len(p_axis) - 1 - i
    bottom = surface[i, j]
    low, high = bottom, 0.05
    for _ in range(18):
        level = 0.5 * (low + high)
        regions, _count = label(surface <= level + 1e-9, structure=np.ones((3, 3)))
        joined = regions[i, j] > 0 and regions[i, j] == regions[mirror, j]
        if joined:
            high = level
        else:
            low = level
    return high - bottom


# Gradient against finite differences of the energy
z_test, h = np.array([0.37, 0.81]), 1e-5
for axis in range(2):
    step = np.eye(2)[axis] * h
    up, down = z_test + step, z_test - step
    slope = (energy(up[0], up[1] * Q_UNIT, k0, g, c)
             - energy(down[0], down[1] * Q_UNIT, k0, g, c)) / (2 * h)
    assert abs(slope / (4 * U0) - scaled_gradient(z_test, k0, g, c)[axis]) < 1e-7

# Number and type of stationary points: (minima, saddles, maxima)
expected_counts = [
    (0.8, 3.0, (2, 1, 0)), (0.02, 3.0, (2, 1, 0)), (-0.02, 3.0, (2, 2, 1)),
    (-0.8, 3.0, (2, 2, 1)), (-1.5, 3.0, (4, 4, 1)), (-1.3, 1.0, (4, 4, 1))]
count_lines = []
for k_case, g_case, expected in expected_counts:
    kinds = stationary_points(k_case, g_case, c)
    counts = tuple(len(kind) for kind in kinds)
    assert counts == expected, (k_case, g_case, counts)
    count_lines.append((k_case, g_case, counts))
    if (k_case, g_case) == (-0.8, 3.0):
        split_saddles = kinds[1]
    if (k_case, g_case) == (-1.5, 3.0):      # nonpolar minima exist
        assert sum(abs(z[0]) < 1e-6 for z in kinds[0]) == 2
    if (k_case, g_case) == (-1.3, 1.0):      # polar wells carry transverse order
        assert all(abs(z[0]) > 0.1 and abs(z[1]) > 0.1 for z in kinds[0])

r = -k0
Q0 = np.sqrt(r / c)
reduction = r**2 / (4 * c)
barrier = U0 - reduction
curv_p = -4 * U0 + g * Q0**2
curv_Q = 2 * r
for z in split_saddles:
    assert abs(z[0]) < 1e-6 and abs(abs(z[1]) * Q_UNIT - Q0) < 1e-5
    hess = scaled_hessian(z, k0, g, c)
    assert abs(hess[0, 0] - curv_p) < 0.05
    assert abs(hess[1, 1] / Q_UNIT**2 - curv_Q) < 1e-3

# Barrier formulas against flooding; 0.3 meV covers the grid spacing
scan = []
for k_case in (0.8, 0.0, -0.4, -0.8, -1.0):
    formula = U0 - min(k_case, 0.0)**2 / (4 * c)
    flooded = flood_barrier(k_case, g, c)
    assert abs(flooded - formula) < 0.3, (k_case, flooded, formula)
    scan.append((k_case, formula, flooded))
stiffer_c = flood_barrier(k0, g, 2 * c)
assert abs(stiffer_c - (U0 - r**2 / (8 * c))) < 0.3
r_mid = 1.5
barrier_mid = U0 * (g - r_mid)**2 / (g**2 - 4 * U0 * c)
assert abs(flood_barrier(-r_mid, g, c) - barrier_mid) < 0.3
r_tilt, g_tilt = 1.3, 1.0
barrier_tilt = ((4 * U0 * c - g_tilt * r_tilt)**2
                / (4 * c * (4 * U0 * c - g_tilt**2)))
assert abs(flood_barrier(-r_tilt, g_tilt, c) - barrier_tilt) < 0.3


# Opposing field: energy gains + work*p, with work = E*P0*volume in meV
def switches(work, k0, g, c):
    def flow(t, z):
        return -scaled_gradient(z, k0, g, c) - np.array([work / (4 * U0), 0.0])
    sol = solve_ivp(flow, (0, 3000), [1.0, 0.01], method="LSODA",
                    rtol=1e-8, atol=1e-12)
    assert sol.success
    return sol.y[0, -1] < 0


work_coercive = 8 * U0 / (3 * np.sqrt(3))
assert r < g / 3
assert not switches(0.98 * work_coercive, k0, g, c)
assert switches(1.02 * work_coercive, k0, g, c)
r_early, c_early = 1.8, 0.006                # g/3 < r < g: transverse stability is lost first
p_early = np.sqrt(r_early / g)
work_early = 4 * U0 * p_early * (1 - p_early**2)
assert not switches(0.95 * work_early, -r_early, g, c_early)
assert switches(1.05 * work_early, -r_early, g, c_early)
assert 1.05 * work_early < work_coercive
work_per_MV_cm = 1e8 * P0 * cell_volume / MEV
field_coercive = work_coercive / work_per_MV_cm
breakdown_rough = 5.0                        # MV/cm, rough input

# Thermal and quantum motion of Q at fixed p
mass = 64 * const.atomic_mass                # about four oxygen atoms
hbar2_over_m = const.hbar**2 / mass / MEV / 1e-24      # meV pm^2
Q_fine = np.linspace(-80, 80, 8001)


def transverse(p, Q):
    return 0.5 * (k0 + g * p**2) * Q**2 + 0.25 * c * Q**4


def classical_reduction(T):
    kT = KB * T
    weights = [np.sum(np.exp(-transverse(p, Q_fine) / kT)) for p in (0.0, 1.0)]
    return kT * np.log(weights[0] / weights[1])


def levels(potential):
    x = np.linspace(-60, 60, 201)
    dx = x[1] - x[0]
    n = np.arange(len(x))
    diff = n[:, None] - n[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 6, (-1.0)**np.abs(diff) / safe**2)
    return np.linalg.eigvalsh(hbar2_over_m / dx**2 * kinetic + np.diag(potential(x)))


k_well = k0 + g
quantum_well = np.sqrt(hbar2_over_m * k_well)          # hbar*omega in the well
harmonic = levels(lambda x: 0.5 * k_well * x**2)
assert abs(harmonic[0] - 0.5 * quantum_well) < 1e-5
levels_0 = levels(lambda x: transverse(0.0, x))
levels_1 = levels(lambda x: transverse(1.0, x))
zero_point_reduction = levels_1[0] - levels_0[0]
splitting = levels_0[1] - levels_0[0]


def quantum_reduction(T):
    kT = KB * T
    return kT * np.log(np.sum(np.exp(-levels_0 / kT)) / np.sum(np.exp(-levels_1 / kT)))


T_low = 10.0
laplace = reduction + KB * T_low * np.log(2 * np.sqrt(k_well / (2 * r)))
assert abs(classical_reduction(T_low) - laplace) < 0.02
assert abs(classical_reduction(300) - quantum_reduction(300)) < 3.0

# Tunnelling along p: crossover temperature from the unstable frequency
polar_shift = 50.0                           # pm, rough displacement for p = 1
quantum_unstable = np.sqrt(hbar2_over_m * abs(curv_p) / polar_shift**2)
T_cross = quantum_unstable / (2 * np.pi * KB)

# Sextic term equal to one tenth of the quartic term at Q0
sextic = 0.1 * (c / 4 * Q0**4) / Q0**6
best = minimize_scalar(lambda Q: transverse(0.0, Q) + sextic * Q**6,
                       bounds=(5, 40), method="bounded")
reduction_sextic = -best.fun

# Depolarization by an interface layer, electrodes short-circuited
film, layer = 10e-9, 0.5e-9
eps_background, eps_layer = 5.0, 25.0
matrix = np.array([[film, layer],
                   [-const.epsilon_0 * eps_background, const.epsilon_0 * eps_layer]])
field_film, field_layer = np.linalg.solve(matrix, [0.0, P0])
stored = 0.5 * const.epsilon_0 * (eps_background * field_film**2
                                  + eps_layer * field_layer**2 * layer / film)
depol = stored * cell_volume / MEV
field_formula = P0 / (const.epsilon_0 * (eps_background + eps_layer * film / layer))
assert abs(-field_film / field_formula - 1) < 1e-10
assert abs(stored / (0.5 * P0 * field_formula) - 1) < 1e-10
barrier_depol = U0 * (1 - depol / (2 * U0))**2 - reduction
assert abs(flood_barrier(k0, g, c, depol) - barrier_depol) < 0.3

# A whole grain switching uniformly
grain_cells = film**3 / cell_volume
grain_barrier = grain_cells * barrier / 1000

print(f"U0 = {U0:.0f} meV/cell; g = {g:.1f} meV/pm^2; c = {c:.4f} meV/pm^4")
print(f"k0 = {k0:.2f} meV/pm^2; well stiffness k0+g = {k_well:.2f} meV/pm^2")
print(f"P0 = {P0 * 100:.0f} uC/cm2; cell volume = {cell_volume * 1e27:.2f} nm^3")
print(f"upper limits on r: g = {g:.3f}, 4*U0*c/g = {4 * U0 * c / g:.3f} meV/pm^2")
for k_case, g_case, counts in count_lines:
    print(f"k0 = {k_case:+.2f}, g = {g_case:.0f} meV/pm^2: minima, saddles, maxima = {counts}")
print(f"split saddles at p = 0, Q = +-{Q0:.2f} pm")
print(f"saddle curvature along p = {curv_p:.0f} meV; at origin = {-4 * U0:.0f} meV")
print(f"saddle curvature along Q = {curv_Q:.2f} meV/pm^2")
print(f"valley leaves Q = 0 at p = {np.sqrt(r / g):.3f}")
print(f"barrier reduction = {reduction:.1f} meV/cell = {reduction * MEV:.3e} J/cell")
print(f"barrier = {barrier:.1f} meV/cell = {barrier * MEV:.3e} J/cell")
for k_case, formula, flooded in scan:
    print(f"k0 = {k_case:+.1f} meV/pm^2: barrier formula {formula:.1f}, grid {flooded:.1f} meV")
print(f"c doubled to {2 * c:.4f} meV/pm^4: grid barrier = {stiffer_c:.1f} meV")
print(f"nonpolar minima, r = {r_mid}, g = {g:.0f} meV/pm^2: barrier = {barrier_mid:.1f} meV")
print(f"tilted wells, r = {r_tilt}, g = {g_tilt:.0f} meV/pm^2: barrier = {barrier_tilt:.1f} meV")
print(f"work E*P0*volume at 1 MV/cm = {work_per_MV_cm:.1f} meV/cell")
print(f"uniform coercive field = {field_coercive:.1f} MV/cm")
print(f"breakdown field, rough input = {breakdown_rough:.0f} MV/cm")
print(f"case r = {r_early} meV/pm^2, c = {c_early} meV/pm^4, same U0 and g:")
print(f"  transverse loss at p = {p_early:.3f}, field = {work_early / work_per_MV_cm:.1f} MV/cm")
for T in (300, 358):
    print(f"T = {T} K: kT = {KB * T:.1f} meV; one-cell free-energy reduction:")
    print(f"  classical {classical_reduction(T):.1f}, quantum {quantum_reduction(T):.1f} meV")
print(f"mode mass, rough input = {mass / const.atomic_mass:.0f} u")
print(f"transverse quantum in the well = {quantum_well:.1f} meV")
print(f"reduction with zero-point energy of Q only, T = 0: {zero_point_reduction:.1f} meV")
print(f"tunnel splitting between +Q0 and -Q0 at p = 0: {splitting:.1e} meV")
print(f"polar displacement, rough input = {polar_shift:.0f} pm")
print(f"tunnelling crossover temperature along p = {T_cross:.0f} K")
print(f"reduction with 10 percent sextic term = {reduction_sextic:.1f} meV")
print(f"film {film * 1e9:.0f} nm, interface layer {layer * 1e9:.1f} nm")
print(f"permittivities: background {eps_background:.0f}, layer {eps_layer:.0f}")
print(f"depolarizing field = {-field_film / 1e8:.2f} MV/cm; energy = {depol:.1f} meV/cell")
print(f"barrier with depolarization = {barrier_depol:.1f} meV/cell")
print(f"cells in a (10 nm)^3 grain = {grain_cells:.0f}")
print(f"uniform barrier of that grain = {grain_barrier:.0f} eV")
print("every check passed")
```

Running it gives:

```
U0 = 400 meV/cell; g = 3.0 meV/pm^2; c = 0.0020 meV/pm^4
k0 = -0.80 meV/pm^2; well stiffness k0+g = 2.20 meV/pm^2
P0 = 50 uC/cm2; cell volume = 0.13 nm^3
upper limits on r: g = 3.000, 4*U0*c/g = 1.067 meV/pm^2
k0 = +0.80, g = 3 meV/pm^2: minima, saddles, maxima = (2, 1, 0)
k0 = +0.02, g = 3 meV/pm^2: minima, saddles, maxima = (2, 1, 0)
k0 = -0.02, g = 3 meV/pm^2: minima, saddles, maxima = (2, 2, 1)
k0 = -0.80, g = 3 meV/pm^2: minima, saddles, maxima = (2, 2, 1)
k0 = -1.50, g = 3 meV/pm^2: minima, saddles, maxima = (4, 4, 1)
k0 = -1.30, g = 1 meV/pm^2: minima, saddles, maxima = (4, 4, 1)
split saddles at p = 0, Q = +-20.00 pm
saddle curvature along p = -400 meV; at origin = -1600 meV
saddle curvature along Q = 1.60 meV/pm^2
valley leaves Q = 0 at p = 0.516
barrier reduction = 80.0 meV/cell = 1.282e-20 J/cell
barrier = 320.0 meV/cell = 5.127e-20 J/cell
k0 = +0.8 meV/pm^2: barrier formula 400.0, grid 400.0 meV
k0 = +0.0 meV/pm^2: barrier formula 400.0, grid 400.0 meV
k0 = -0.4 meV/pm^2: barrier formula 380.0, grid 380.0 meV
k0 = -0.8 meV/pm^2: barrier formula 320.0, grid 320.0 meV
k0 = -1.0 meV/pm^2: barrier formula 275.0, grid 275.0 meV
c doubled to 0.0040 meV/pm^4: grid barrier = 360.0 meV
nonpolar minima, r = 1.5, g = 3 meV/pm^2: barrier = 155.2 meV
tilted wells, r = 1.3, g = 1 meV/pm^2: barrier = 205.1 meV
work E*P0*volume at 1 MV/cm = 40.6 meV/cell
uniform coercive field = 15.2 MV/cm
breakdown field, rough input = 5 MV/cm
case r = 1.8 meV/pm^2, c = 0.006 meV/pm^4, same U0 and g:
  transverse loss at p = 0.775, field = 12.2 MV/cm
T = 300 K: kT = 25.9 meV; one-cell free-energy reduction:
  classical 104.5, quantum 105.5 meV
T = 358 K: kT = 30.9 meV; one-cell free-energy reduction:
  classical 109.7, quantum 110.6 meV
mode mass, rough input = 64 u
transverse quantum in the well = 37.9 meV
reduction with zero-point energy of Q only, T = 0: 83.3 meV
tunnel splitting between +Q0 and -Q0 at p = 0: 5.5e-04 meV
polar displacement, rough input = 50 pm
tunnelling crossover temperature along p = 19 K
reduction with 10 percent sextic term = 73.4 meV
film 10 nm, interface layer 0.5 nm
permittivities: background 5, layer 25
depolarizing field = 1.12 MV/cm; energy = 22.7 meV/cell
barrier with depolarization = 297.6 meV/cell
cells in a (10 nm)^3 grain = 7692
uniform barrier of that grain = 2462 eV
every check passed
```
